# Why a crystal cell's dipole moment is not its bulk polarization: a numerical check

```python
# Result under test: the dipole per volume of a crystal cell depends on the cell
# chosen. For planes +S at x = n*b and -S at x = n*b + d, the possible values for
# cells made of one whole plane of each sign are
#     P_m = -S*d/b + m*S   (m integer),
# whereas a shift of the negative planes by delta gives the unique change
#     Delta P = -S*delta/b.
# S: charge per area of one plane (uC/cm2); b: period (nm); d: offset (nm).
# Example: Ga (+) and N (-) planes of wurtzite GaN along c, rigid formal charges.
import numpy as np
from scipy.constants import e, epsilon_0

# Rough typical inputs
a_lat, c_lat, u_int = 0.319, 0.519, 0.377     # nm, nm, dimensionless
Z_formal, Z_born = 3.0, 2.7                   # units of e
eps_static, gap_eV, breakdown = 10.0, 3.4, 3.0   # -, eV, MV/cm
alpha_inplane, delta_T = 5.6e-6, 300.0        # 1/K, K

area = np.sqrt(3) / 2 * a_lat**2              # nm2 per ion in a plane
b = c_lat / 2
d = u_int * c_lat
e_per_area = e / (area * 1e-14) * 1e6         # uC/cm2
S = Z_formal * e_per_area


def cell_value(x0, offset):
    """Dipole per volume of the ions found in the window [x0, x0+b)."""
    n = np.arange(-6, 7)
    x = np.concatenate([n * b, n * b + offset])
    s = np.concatenate([np.full(n.size, S), np.full(n.size, -S)])
    inside = (x >= x0) & (x < x0 + b)
    assert inside.sum() == 2 and abs(s[inside].sum()) < 1e-9
    return np.sum(s[inside] * x[inside]) / b


# Sliding window over point ions: two values only, with zero average
M = 5000
starts = (np.arange(M) + 0.5) * b / M
scan = np.array([cell_value(x0, d) for x0 in starts])
values = np.unique(np.round(scan, 7))
assert values.size == 2
assert np.allclose(values, [-S * d / b, S * (1 - d / b)], atol=1e-6)
assert abs(scan.mean()) < 2 * S / M           # grid error at two jumps

# Equal spacing: inversion symmetric, yet no window gives zero
scan_eq = np.array([cell_value(x0, b / 2) for x0 in starts])
values_eq = np.unique(np.round(scan_eq, 7))
assert np.allclose(values_eq, [-S / 2, S / 2], atol=1e-6)

# Smeared ions: the cell value varies continuously with the window
width = 0.03                                  # nm, Gaussian standard deviation
nodes, weights = np.polynomial.legendre.leggauss(80)


def density(x):
    x = np.asarray(x, dtype=float)
    total = np.zeros_like(x)
    for n in range(-8, 9):
        total += np.exp(-(x - n * b)**2 / (2 * width**2))
        total -= np.exp(-(x - n * b - d)**2 / (2 * width**2))
    return S * total / (width * np.sqrt(2 * np.pi))


def smeared_value(x0):
    x = np.asarray(x0)[:, None] + b * (nodes + 1) / 2
    return np.sum(weights * x * density(x), axis=1) * (b / 2) / b


grid = np.arange(400) * b / 400
smeared = smeared_value(grid)
h = 1e-4
slope = (smeared_value(grid + h) - smeared_value(grid - h)) / (2 * h)
rho = density(grid)
assert np.max(np.abs(slope - rho)) < 1e-4 * np.max(np.abs(rho))
assert abs(smeared.mean()) < 1e-5

# Finite slabs: same interior, different ends
N = 40


def slab(m):
    n = np.arange(N)
    return n * b, n * b + d - m * b           # positive planes, negative planes


def interior(x):
    return np.sort(x[(x > 10.1 * b) & (x < 30.1 * b)])


slab_dipole = {}
mid = 20 * b
for m in range(-2, 4):
    plus, minus = slab(m)
    expected = -S * d / b + m * S
    for mine, ref in zip((plus, minus), slab(0)):
        assert np.allclose(interior(mine), interior(ref))
    x = np.concatenate([plus, minus])
    s = np.concatenate([np.full(N, S), np.full(N, -S)])
    slab_dipole[m] = np.sum(s * x) / (N * b)
    assert abs(slab_dipole[m] - expected) < 1e-6
    # Right-end charge, averaged over cutting planes within one inner period
    end_charge = np.sum(s * np.clip((x - mid) / b, 0, 1))
    assert abs(end_charge - expected) < 1e-6
    # Mean inner field times epsilon_0 from the explicit sum over charged sheets
    X = mid + starts
    field = 0.5 * np.sum(s * np.sign(X[:, None] - x), axis=1)
    assert abs(field.mean() + expected) < 2 * S / M

# Carrying the last negative plane to the other end turns slab 0 into slab 1
moved = np.sort(np.append(slab(0)[1][:-1], d - b))
assert np.allclose(moved, np.sort(slab(1)[1]))


def transported(old, new, planes=200000):
    """Charge per area passing rightward, averaged over counting planes."""
    X = (np.arange(planes) + 0.5) * b / planes
    total = np.zeros(planes)
    for n in range(-4, 5):
        total -= S * ((n * b + new > X).astype(float) - (n * b + old > X))
    return total.mean()


tol = 2 * S / 200000                          # counting-plane grid error
d_ideal = 0.375 * c_lat
shift = d - d_ideal
from_flat = transported(b, d)
from_equal = transported(b / 2, d)
from_ideal = transported(d_ideal, d)
full_cycle = transported(d, d + b)
for got, delta in ((from_flat, d - b), (from_equal, d - b / 2),
                   (from_ideal, shift), (full_cycle, b)):
    assert abs(got + S * delta / b) < tol
# Reference value plus change lands on the same ladder for both references
steps = (from_flat - (values_eq[0] + from_equal)) / S
assert abs(steps - round(steps)) < 1e-4

# Same small shift seen by a window that keeps its ions and by one that does not
x_keep = -0.1 * b
x_cross = (d + d_ideal) / 2 - b
keep = cell_value(x_keep, d) - cell_value(x_keep, d_ideal)
cross = cell_value(x_cross, d) - cell_value(x_cross, d_ideal)
assert abs(keep - from_ideal) < tol
assert abs(cross - keep - S) < 1e-6

# Size of neglected effects
born_change = from_ideal * Z_born / Z_formal
P_up = values[1]
bare_field = P_up * 1e-2 / (epsilon_0 * eps_static) / 1e8   # MV/cm
gap_thickness = gap_eV / (bare_field * 1e8) * 1e9           # nm
expansion = (1 - 1 / (1 + alpha_inplane * delta_T)**2) * 100
compensation = P_up / e_per_area

print("INPUTS (rough typical GaN values)")
print(f"lattice parameter a = {a_lat:.3f} nm")
print(f"lattice parameter c = {c_lat:.3f} nm")
print(f"internal parameter u = {u_int:.3f}")
print(f"formal ion charge = {Z_formal:.0f} e")
print("CHAIN")
print(f"period b = {b:.4f} nm")
print(f"offset d = {d:.4f} nm")
print(f"other gap b-d = {b - d:.4f} nm")
print(f"ratio d/b = {d / b:.3f}")
print(f"area per ion A = {area:.5f} nm2")
print(f"ladder step S = {S:.1f} uC/cm2")
print("CELL VALUES")
print(f"window Ga then N: P = {values[0]:.1f} uC/cm2")
print(f"window N then Ga: P = {values[1]:.1f} uC/cm2")
print(f"equal spacing: P = {values_eq[0]:.1f} or {values_eq[1]:.1f} uC/cm2")
print(f"smearing width = {width:.3f} nm")
print(f"smeared ions, lowest P = {smeared.min():.1f} uC/cm2")
print(f"smeared ions, highest P = {smeared.max():.1f} uC/cm2")
print(f"smeared ions, |mean P| = {abs(smeared.mean()):.4f} uC/cm2")
print("SLABS WITH THE SAME INTERIOR")
print(f"number of cells = {N}")
print(f"Ga left, N right: dipole/volume = {slab_dipole[0]:.1f} uC/cm2")
print(f"N left, Ga right: dipole/volume = {slab_dipole[1]:.1f} uC/cm2")
print("CHANGES FROM TRANSPORTED CHARGE")
print(f"from flat layers (d=b): {from_flat:.1f} uC/cm2")
print(f"from equal spacing (d=b/2): {from_equal:.1f} uC/cm2")
print(f"shift from u=0.375: {shift * 1e3:.3f} pm")
print(f"change from u=0.375: {from_ideal:.2f} uC/cm2")
print(f"window keeping its ions: {keep:.2f} uC/cm2")
print(f"window crossed by an ion: {cross:.2f} uC/cm2")
print(f"shift by a full period: {full_cycle:.1f} uC/cm2")
print("NEGLECTED EFFECTS (rough inputs)")
print(f"Born charge = {Z_born:.1f} e")
print(f"change from u=0.375 with it: {born_change:.2f} uC/cm2")
print(f"single-electron step e/A = {e_per_area:.1f} uC/cm2")
print(f"in-plane expansion coefficient = {alpha_inplane:.1e} 1/K")
print(f"fall of S on heating by {delta_T:.0f} K = {expansion:.2f} %")
print(f"static relative permittivity = {eps_static:.0f}")
print(f"bare N-left slab, period-averaged linear field = {bare_field:.0f} MV/cm")
print(f"breakdown field = {breakdown:.0f} MV/cm")
print(f"band gap = {gap_eV:.1f} eV")
print(f"thickness where drop of averaged field equals gap = {gap_thickness:.2f} nm")
print(f"compensating charge = {compensation:.3f} e per surface cell")
print("PASS")
```

Printed output:

```
INPUTS (rough typical GaN values)
lattice parameter a = 0.319 nm
lattice parameter c = 0.519 nm
internal parameter u = 0.377
formal ion charge = 3 e
CHAIN
period b = 0.2595 nm
offset d = 0.1957 nm
other gap b-d = 0.0638 nm
ratio d/b = 0.754
area per ion A = 0.08813 nm2
ladder step S = 545.4 uC/cm2
CELL VALUES
window Ga then N: P = -411.2 uC/cm2
window N then Ga: P = 134.2 uC/cm2
equal spacing: P = -272.7 or 272.7 uC/cm2
smearing width = 0.030 nm
smeared ions, lowest P = -254.5 uC/cm2
smeared ions, highest P = 133.6 uC/cm2
smeared ions, |mean P| = 0.0000 uC/cm2
SLABS WITH THE SAME INTERIOR
number of cells = 40
Ga left, N right: dipole/volume = -411.2 uC/cm2
N left, Ga right: dipole/volume = 134.2 uC/cm2
CHANGES FROM TRANSPORTED CHARGE
from flat layers (d=b): 134.2 uC/cm2
from equal spacing (d=b/2): -138.5 uC/cm2
shift from u=0.375: 1.038 pm
change from u=0.375: -2.18 uC/cm2
window keeping its ions: -2.18 uC/cm2
window crossed by an ion: 543.22 uC/cm2
shift by a full period: -545.4 uC/cm2
NEGLECTED EFFECTS (rough inputs)
Born charge = 2.7 e
change from u=0.375 with it: -1.96 uC/cm2
single-electron step e/A = 181.8 uC/cm2
in-plane expansion coefficient = 5.6e-06 1/K
fall of S on heating by 300 K = 0.34 %
static relative permittivity = 10
bare N-left slab, period-averaged linear field = 152 MV/cm
breakdown field = 3 MV/cm
band gap = 3.4 eV
thickness where drop of averaged field equals gap = 0.22 nm
compensating charge = 0.738 e per surface cell
PASS
```
